# A Ten-Year Mean Retention Time Is Not a Ten-Year Guarantee

A magnetic bit is written, left alone, and watched until heat first reverses it. Suppose that its chance of reversing per unit time is a constant, \(k\). This rate is then the one quantity in the problem that carries a unit of time. The probability \(S\) that the bit has not yet reversed at time \(t\) is a pure number, so it can depend on time only through the product \(kt\):

\[
S(t)=f(kt).
\]

The mean time to the first reversal, \(\tau\), must for the same reason be a pure number divided by \(k\). At \(t=\tau\) the product \(kt\) is thus a pure number too, and so is \(S(\tau)\). As long as the rate is constant, the chance that a bit outlives its own mean retention time is the same for a lower barrier and a higher one. A better material lengthens \(\tau\), but it does not make \(\tau\) a safer promise.

## The belief and its appeal

The belief is this: if the mean retention time is ten years, a stored bit is safe for ten years. It is a reasonable thought for things that wear out. If lifetimes cluster tightly around ten years, few items fail much earlier, and a period somewhat shorter than the mean is nearly guaranteed.

A thermally reversed bit does not wear out. Its magnetization sits in an energy well and is shaken by heat. Each rare escape is a fresh accident, not the end of a gradual decline. The lifetimes are therefore spread widely, and many bits fail long before the mean.

Here "mean retention time" means the mean time to the first reversal out of the stored state. If a data sheet instead defines retention as the time within which a stated small fraction of bits fails, its figure is not a mean and the objection does not apply.

## The pure number

In a short time \(dt\), a fraction \(k\,dt\) of the bits that have never reversed does so. Hence

\[
\frac{dS}{dt}=-kS,\qquad S(0)=1,\qquad S(t)=e^{-kt}.
\]

The probability density of the first reversal time is \(-dS/dt\). Integration by parts gives its mean:

\[
\tau=\int_0^\infty t\left(-\frac{dS}{dt}\right)dt
=\bigl[-tS\bigr]_0^\infty+\int_0^\infty S\,dt
=\frac1k .
\]

The bracket vanishes at both ends. The chance of at least one reversal by time \(t\) is therefore

\[
F(t)=1-e^{-t/\tau},\qquad F(\tau)=1-\frac1e=63.2\,\% .
\]

For \(\tau=10\) years, the chance is 9.5 % after one year, 39.3 % after five, 63.2 % after ten and 86.5 % after twenty. For \(t\ll\tau\), expanding the exponential gives \(F\approx t/\tau\), so the risk starts at once and grows linearly.

The median follows from \(e^{-t/\tau}=1/2\). It is \(\tau\ln2=6.93\) years: half of the bits have reversed about three years before the mean. The mean lies later because a minority of very long lives pulls it up. The spread confirms this. The same integration by parts gives \(\langle t^2\rangle=\int_0^\infty 2tS\,dt=2\tau^2\), so the standard deviation is \(\sqrt{2\tau^2-\tau^2}=\tau\), as large as the mean itself.

Nor does survival earn any credit. Given that a bit has held for a time \(t\), its chance of holding for a further \(s\) is

\[
\frac{S(t+s)}{S(t)}=e^{-s/\tau}=S(s).
\]

A bit whose mean is known to be ten years, and which has survived ten years, faces the same 63.2 % over the next ten. In a mixed batch the survivors do better, but only because the weaker bits have already dropped out.

## Reversed once, or wrong when read?

A bit that reverses may later flip back. Let both directions have the same rate \(k\), and let \(W\) be the probability that the bit is in the wrong state. Correct bits feed \(W\) and wrong bits drain it:

\[
\frac{dW}{dt}=k(1-W)-kW=k(1-2W).
\]

The quantity \(u=1-2W\) obeys \(du/dt=-2ku\) with \(u(0)=1\), so

\[
W(t)=\frac{1-e^{-2t/\tau}}{2},\qquad W(\tau)=43.2\,\% .
\]

At long times \(W\) tends to one half, and the reading carries no information. The 63.2 % thus counts bits that have reversed at least once, while 43.2 % would give a wrong reading at the end of ten years.

A simulation makes the difference visible. Let 200,000 bits each take 200 steps, with a chance of 1/200 of flipping at every step, so that the run lasts one mean time. In one such run 63.4 % flipped at least once and 43.3 % ended in the wrong state.

The decay time of \(u\) is \(1/(2k)\), and one could also choose this relaxation time as the retention time. If it is ten years, the mean time to first reversal is twenty years, and the chance of a reversal within ten is \(1-e^{-1/2}=39.3\,\%\). That is still no guarantee.

## Why the rate is constant

The argument rests on a constant \(k\), which has to come from the physics of the magnet. Take a uniformly magnetized particle of volume \(V\), with an easy axis and anisotropy constant \(K\). Let \(z\) be the cosine of the angle between the magnetization and the axis. The energy is \(KV(1-z^2)\), with wells at \(z=\pm1\) and a barrier \(KV\) at \(z=0\). Define

\[
\Delta=\frac{KV}{k_BT},\qquad B_K=\frac{2K}{M_s},
\]

where \(M_s\) is the saturation magnetization. The anisotropy acts as a field \(B_Kz\) along the axis.

The Landau–Lifshitz–Gilbert equation for the unit vector \(\mathbf m\) is \(\dot{\mathbf m}=-\gamma\,\mathbf m\times\mathbf B+\alpha\,\mathbf m\times\dot{\mathbf m}\), with damping \(\alpha\). Taking \(\mathbf m\times\) of both sides, using \(\mathbf m\cdot\dot{\mathbf m}=0\), and substituting the result back gives

\[
(1+\alpha^2)\,\dot{\mathbf m}=-\gamma\,\mathbf m\times\mathbf B-\alpha\gamma\,\mathbf m\times(\mathbf m\times\mathbf B).
\]

The first term has no component along the axis. In the second, \(\mathbf m\times(\mathbf m\times\mathbf B)=\mathbf m(\mathbf m\cdot\mathbf B)-\mathbf B\), whose axial component is \(-B_Kz(1-z^2)\). Hence

\[
\dot z=a\,z(1-z^2),\qquad a=\frac{\alpha\gamma B_K}{1+\alpha^2}.
\]

Heat adds rotational diffusion. With \(p(z)\) the probability density, the current is

\[
J=a z(1-z^2)\,p-D(1-z^2)\frac{dp}{dz}.
\]

In equilibrium \(J=0\) and \(p\propto e^{\Delta z^2}\), so that \(dp/dz=2\Delta z\,p\). This requires \(D=a/(2\Delta)\).

To find the mean time for crossing, release bits at \(z=1\) at a rate of one per unit time and remove them at a point \(z_b\) deep in the other well. In the steady state, the number present is \(\int_0^\infty S\,dt=\tau\). The current is \(J=-1\), which can be written

\[
D(1-z^2)\,e^{\Delta z^2}\frac{d}{dz}\left(p\,e^{-\Delta z^2}\right)=1 .
\]

Integrating from \(z_b\), where \(p=0\), then integrating \(p\) over \(z\) and exchanging the order of integration, gives

\[
\tau=\frac{2\Delta}{a}\int_{z_b}^{1}\frac{e^{-\Delta y^2}}{1-y^2}\left(\int_y^1e^{\Delta x^2}dx\right)dy .
\]

For \(\Delta\gg1\) the outer integral comes from \(y\) near 0, the barrier top, and gives \(\sqrt{\pi/\Delta}\). The inner one comes from \(x\) near 1, where \(x^2\approx1-2(1-x)\), and gives \(e^\Delta/(2\Delta)\). To leading order,

\[
\tau\approx\tau_0e^{\Delta},\qquad \tau_0=\frac1a\sqrt{\frac{\pi}{\Delta}} .
\]

Motion inside the well loses memory of its past in a time of order \(1/a\), while escape takes longer by a factor of order \(e^\Delta\). Long before it escapes, a bit that was left well inside the well has forgotten how it was written and how long it has been there, and this is what makes the rate constant. A bit left close to the barrier top may instead fall back at once.

The diffusion equation can be solved numerically by dividing \(z\) into small cells and summing the decay modes, with \(z_b=-0.8\). At \(\Delta=12\), survival at the mean time agrees with \(1/e=0.3679\) to within \(10^{-4}\), and between 0.05 and 3 mean times it departs from the exponential by less than \(10^{-4}\) in probability; finer digits depend on the cell size. At \(\Delta=0.1\), where there is hardly a barrier, the largest departure is 0.15. The exponential law therefore belongs to high barriers, and to times long compared with \(1/a\).

## A ten-year cell

Consider a perpendicular magnetic tunnel junction of the CoFeB/MgO kind, with rough typical values: a free layer 30 nm across and 1.3 nm thick, \(M_s=1000\) kA/m, \(\alpha=0.005\), and a temperature of 300 K. Suppose for now that the layer reverses uniformly, and take the round attempt time \(\tau_0=1\) ns. Ten years is \(3.156\times10^8\) s, so a ten-year mean needs

\[
\Delta=\ln\frac{3.156\times10^{8}\ \text{s}}{10^{-9}\ \text{s}}=40.3 ,
\]

a barrier of 1.04 eV. The volume is 919 nm³, which fixes \(K=182\) kJ/m³, net of the shape term, and \(B_K=0.363\) T. Then \(1/a=3.13\) ns, far below ten years, as the constant rate demands. Evaluating the full passage-time integral by quadrature gives an attempt time of 0.90 ns and a mean of 9.0 years, so the round value of 1 ns serves well here.

This cell has the 63.2 % risk. To allow a risk \(p\) in a time \(t\), solve \(1-e^{-t/\tau}=p\):

\[
\tau=\frac{t}{-\ln(1-p)} .
\]

For \(p=1\,\%\) and ten years, \(\tau=10/0.01005=995\) years. The barrier rises by \(\ln 99.5=4.6\), to \(\Delta=44.9\). Since \(\tau\) depends exponentially on \(\Delta\), a hundredfold longer mean costs about 11 % more barrier.

A memory holds many bits. If \(N\) of them reverse independently, the chance that none has done so is \((e^{-t/\tau})^N=e^{-Nt/\tau}\), and the required mean per bit is \(N\) times longer. In the simulation above, groups of 20 bits watched for a twentieth of the mean time should thus show a flip about as often as one bit does in the full time. The run gave 64.5 % of 10,000 groups, some 2.4 standard errors above the expected 63.3 %.

With \(N=2^{30}\approx1.07\times10^9\) ten-year bits, the first reversal is expected after \(\tau/N\approx0.3\) s, and about \(6.8\times10^8\) bits have reversed at least once after ten years. To keep the chance of any flip in the chip at 1 %, the mean per bit must be \(1.07\times10^{12}\) years, or \(\Delta=65.7\) if \(\tau_0\) is still taken as 1 ns. Such a mean is not a forecast for any single bit. It is a way of stating a very small rate. The rule assumes independent, identical bits without error correction.

## What real cells change

The model assumes an idle, uniformly magnetized cell at steady temperature, with no stray field. The following estimates keep \(\tau_0=1\) ns.

Heating shortens the mean of the ten-year cell sharply. At 85 °C (358 K), with the barrier energy unchanged, \(\Delta=40.3\times300/358=33.8\), and the mean falls to 5.3 days. Real anisotropy also weakens on heating. If the barrier energy drops by an assumed 10 %, the mean is 4.3 hours.

A stray field \(B\) along the easy axis favours one state. With \(h=B/B_K\), the energy in units of \(KV\) is \(1-z^2-2hz\). It peaks at \(z=-h\) with the value \(1+h^2\) and equals \(2h\) at \(z=-1\), so the less favoured state has the barrier \(\Delta(1-h)^2\). For 5 mT, \(h=0.014\), \(\Delta\) becomes 39.2, and the mean drops to 3.3 years.

The magnet may also reverse by a domain wall sweeping across it. With exchange stiffness \(A\) and magnetization angle \(\theta(x)\), the wall energy per area is

\[
\int\left(A\theta'^2+K\sin^2\theta\right)dx\;\ge\;2\sqrt{AK}\int_0^\pi\sin\theta\,d\theta=4\sqrt{AK},
\]

because a sum of two squares is at least twice the product of their roots; the best wall profile reaches the bound. A straight wall across the middle of the disc costs at most \(4\sqrt{AK}\) times diameter times thickness, since the disc is narrower away from its middle. For \(A=10\) pJ/m this bound is 50.8 \(k_BT\), above the uniform barrier of 40.3. Raising \(K\) alone until \(KV/k_BT=65.7\) takes 296 kJ/m³, where the wall costs at most 64.8 \(k_BT\). At either \(K\), the uniform figure and the wall figure are both upper bounds on the true barrier. The width of the wall, about \(\pi\sqrt{A/K}\), is 23 nm at the lower \(K\) and 18 nm at the higher. Neither is small beside the 30 nm disc, so a path between the two, partly rotating together and partly wall-like, must be considered. At the top of the uniform barrier, let the angle vary slightly across the disc, \(\theta=\pi/2+\varepsilon x\), with \(x\) measured from the middle. Per unit volume this costs \(A\varepsilon^2\) in exchange and saves \(K\varepsilon^2\langle x^2\rangle=K\varepsilon^2R^2/4\) in anisotropy, where \(R\) is the disc's radius. The variation therefore lowers the barrier if \(K>4A/R^2=178\) kJ/m³. Both values of \(K\) meet this condition, which is sufficient but not sharp: the softest variation of a free disc, \(J_1(qr)\cos\varphi\) with \(qR=1.841\), lowers the threshold to \(3.39A/R^2=151\) kJ/m³. A larger \(A\) would raise it. Minimizing the same energy over profiles antisymmetric about the middle gives barriers of about 39.8 \(k_BT\) at the lower \(K\) and 57.5 \(k_BT\) at the higher, so the bounds are loose at the higher \(K\). All these figures treat the shape term as a local anisotropy; the true dipolar energy of a non-uniform state lowers the barriers by a further 2 to 4 \(k_BT\). Within this estimate, and with \(\tau_0\) unchanged, the cell with 182 kJ/m³ thus falls short of a ten-year mean. Likewise, a barrier of 65.7 \(k_BT\) needs a larger \(K\) than 296 kJ/m³, and the gain slows as \(K\) rises, because the wall energy grows only as \(\sqrt K\).

Finally, bits differ. Let \(\Delta\) have a Gaussian spread \(\sigma\) about its mean \(\bar\Delta\). While flips are rare, their expected number is proportional to the average of \(e^{-\Delta}\). Completing the square in the Gaussian integral gives

\[
\left\langle e^{-\Delta}\right\rangle=e^{-\bar\Delta+\sigma^2/2}.
\]

For the chip with \(\bar\Delta=65.7\), a 5 % spread means \(\sigma=3.28\). The expected number of flips in ten years rises from 0.010 to 2.2, and the chance of at least one from 1 % to \(1-e^{-2.2}\approx89\,\%\). The weak bits decide the outcome, and the average bit says little about them. This is the first error again, on a larger scale: a mean has been asked to answer a question about the earliest failure.
